**Hourglass connectivity on a glide-invariant line**

For spin-1/2 electrons with time reversal T and a glide G with half translation a/2, a gap above the lowest ν bands can persist from k = 0 to k = π/a only if ν is a multiple of four. The label η = ±1 denotes the glide eigenvalue iη exp(−iκ/2), with κ = ka. The program builds Bloch matrices from real-space hoppings and asserts that Kramers partners have opposite glide eigenvalues at κ = 0 and equal ones at κ = π. In 30 random eight-band models it finds all 60 forced contacts at fillings 2 and 6, with residual gaps below 10⁻⁹ eV; a further eight-band model has a gap above four bands. For a four-band chain it asserts that the closed-form energies agree with diagonalization within each glide sector, and it locates one neck at κ = 0.782π and −0.132 eV. A staggered potential of ±0.05 eV, which breaks the glide, opens a gap of 0.098 eV. A staggered exchange field that keeps the glide leaves a neck when its strength is 0.10 eV and permits a gap when its strength is 0.50 eV. With inversion about a site, the program asserts twofold bands at a general point of the line and a fourfold level at π/a.

## Verification by program

```python
"""Hourglass connectivity of bands on a glide-invariant line.

Result under test: for spin-1/2 electrons with time reversal T and a glide G
(half translation a/2 along x times the mirror z -> -z), Kramers partners have
opposite glide eigenvalues at k = 0 and equal ones at k = pi/a. A gap above
nu bands on the whole line is then possible only for nu = 0 mod 4.

Symbols: kappa = k*a; eta = +1, -1 labels the glide eigenvalue
i*eta*exp(-i*kappa/2). Sites j sit at x = j*a/2, two per cell. hops[d] is the
hopping matrix from site 0 to site d; W is the action of the glide on the
orbitals and spin of one site. For the one-orbital chain
hops[d] = alpha_d + i*beta_d.sigma, b = beta_1z,
w = (beta_1y, -beta_1x, alpha_1), v = beta_2. Energies are in eV.
"""
import numpy as np
from scipy.optimize import brentq

s0 = np.eye(2, dtype=complex)
sx = np.array([[0, 1], [1, 0]], dtype=complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0 + 0j, -1.0])
pi = np.pi


def bloch(kappa, hops, W):
    """Bloch matrix summed from real-space hoppings, cell-phase convention."""
    n = len(W)
    H = np.zeros((2 * n, 2 * n), dtype=complex)
    for d, t in hops.items():
        for j in (0, 1):
            block = t if j == 0 else W @ t @ W.conj().T
            cell, site = divmod(j + d, 2)
            M = np.zeros_like(H)
            M[site*n:(site+1)*n, j*n:(j+1)*n] = block * np.exp(-1j*kappa*cell)
            H += M if d == 0 else M + M.conj().T
    return H


def glide(kappa, W):
    """Glide on Bloch states: site 0 -> site 1 -> site 0 of the next cell."""
    Z = np.zeros_like(W)
    return np.block([[Z, W * np.exp(-1j * kappa)], [W, Z]])


def sectors(kappa, H, W):
    """Energy-ordered levels in the two glide sectors, keyed by eta."""
    Q = glide(kappa, W) / (1j * np.exp(-1j * kappa / 2))
    vals, vecs = np.linalg.eigh((Q + Q.conj().T) / 2)
    out = {}
    for eta in (1, -1):
        B = vecs[:, np.abs(vals - eta) < 1e-8]
        out[eta] = np.linalg.eigvalsh(B.conj().T @ H @ B)
    return out


def doublet_traces(kappa, H, W):
    """Trace of the glide within each successive pair of levels."""
    vecs = np.linalg.eigh(H)[1]
    g = vecs.conj().T @ glide(kappa, W) @ vecs
    return np.diag(g)[0::2] + np.diag(g)[1::2]


def min_gap(nu, hops, W, extra=0.0, top=pi):
    """Smallest direct gap above nu bands on a k grid."""
    gaps = []
    for kappa in np.linspace(0, top, 2001):
        e = np.linalg.eigvalsh(bloch(kappa, hops, W) + extra)
        gaps.append(e[nu] - e[nu - 1])
    return min(gaps)


# ---- general claims on random two-orbital models (eight bands) ----
rng = np.random.default_rng(7)
parity = np.diag([1.0 + 0j, -1.0])
W2 = np.kron(parity, -1j * sz)
Y = np.kron(s0, sy)
Theta = np.kron(np.eye(4), 1j * sy)


def random_hops(split):
    hops = {}
    for d in range(4):
        r = 0.3 * (rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)))
        t = (r + Y @ r.conj() @ Y) / 2
        if d == 0:
            t = (t + t.conj().T) / 2
            t = (t + W2 @ t @ W2.conj().T) / 2 + split * np.kron(parity, s0)
        hops[d] = t
    return hops


n_models, n_contacts, worst_contact = 30, 0, 0.0
for _ in range(n_models):
    hops = random_hops(0.0)
    kap = 0.83
    H, G = bloch(kap, hops, W2), glide(kap, W2)
    assert np.allclose(H @ G, G @ H, atol=1e-12)
    assert np.allclose(G @ G, -np.exp(-1j * kap) * np.eye(8), atol=1e-12)
    assert np.allclose(bloch(-kap, hops, W2),
                       Theta @ H.conj() @ Theta.conj().T, atol=1e-12)
    H0, Hpi = bloch(0, hops, W2), bloch(pi, hops, W2)
    for Hend in (H0, Hpi):
        e = np.linalg.eigvalsh(Hend)
        assert np.allclose(e[0::2], e[1::2], atol=1e-10)
    assert np.allclose(doublet_traces(0, H0, W2), 0, atol=1e-7)
    tr = doublet_traces(pi, Hpi, W2)
    assert np.allclose(np.abs(tr.real), 2, atol=1e-7)
    assert np.allclose(tr.imag, 0, atol=1e-7)
    end = sectors(pi, Hpi, W2)
    for m in (1, 3):
        eta = 1 if end[1][m] < end[-1][m] else -1

        def difference(x):
            s = sectors(x, bloch(x, hops, W2), W2)
            return s[eta][m] - s[-eta][m - 1]

        root = brentq(difference, 0, pi, xtol=1e-13)
        e = np.linalg.eigvalsh(bloch(root, hops, W2))
        worst_contact = max(worst_contact, e[2 * m] - e[2 * m - 1])
        n_contacts += 1
assert worst_contact < 1e-9
gap4 = min_gap(4, random_hops(6.0), W2)
assert gap4 > 0.1

# ---- spinless electrons: groups of two suffice ----
spinless = {d: (0.3 * rng.normal(size=(2, 2))).astype(complex)
            for d in (1, 2, 3)}
spinless[0] = 6.0 * parity
e = np.linalg.eigvalsh(bloch(pi, spinless, parity))
assert np.allclose(e[0::2], e[1::2], atol=1e-10)
gap_spinless = min_gap(2, spinless, parity)
assert gap_spinless > 0.1

# ---- one-orbital chain: worked example ----
a_nm = 0.50
alpha1, beta1 = 0.40, np.array([0.10, 0.00, 0.15])
alpha2, beta2 = 0.05, np.array([0.03, 0.02, 0.05])
W1 = -1j * sz


def su2(alpha, beta):
    return alpha * s0 + 1j * (beta[0] * sx + beta[1] * sy + beta[2] * sz)


chain = {1: su2(alpha1, beta1), 2: su2(alpha2, beta2)}
b, v = beta1[2], beta2
w = np.array([beta1[1], -beta1[0], alpha1])


def radius(kappa, eta):
    return np.linalg.norm(w - 2 * eta * np.sin(kappa / 2) * v)


def closed_form(kappa, eta):
    mid = 2 * alpha2 * np.cos(kappa) - 2 * eta * b * np.sin(kappa / 2)
    half = 2 * np.cos(kappa / 2) * radius(kappa, eta)
    return np.array([mid - half, mid + half])


def chain_levels(kappa, extra=0.0):
    return sectors(kappa, bloch(kappa, chain, W1) + extra, W1)


worst_formula = 0.0
for kappa in np.linspace(0, pi, 101):
    s = chain_levels(kappa)
    for eta in (1, -1):
        err = np.max(np.abs(s[eta] - closed_form(kappa, eta)))
        worst_formula = max(worst_formula, err)
assert worst_formula < 1e-12


def neck_function(kappa, extra=0.0, eta=1):
    s = chain_levels(kappa, extra)
    return s[eta][1] - s[-eta][0]


neck = brentq(neck_function, 0, pi, xtol=1e-14)
neck_bands = np.linalg.eigvalsh(bloch(neck, chain, W1))
assert neck_bands[2] - neck_bands[1] < 1e-11
lhs = 2 * b * np.sin(neck / 2)
rhs = np.cos(neck / 2) * (radius(neck, 1) + radius(neck, -1))
assert abs(lhs - rhs) < 1e-11
grid = np.linspace(0, pi, 2000)
signs = np.sign([neck_function(x) for x in grid])
n_necks = int(np.sum(signs[1:] != signs[:-1]))
assert n_necks == 1
assert min(neck_function(x, eta=-1) for x in grid) > 0

# ---- break the glide: staggered potential ----
delta = 0.05
stagger = delta * np.kron(sz, s0)
gap_glide_broken = min_gap(2, chain, W1, stagger)
assert gap_glide_broken > 0.01

# ---- break time reversal, keep the glide: staggered exchange along x ----
m_weak, m_strong = 0.10, 0.50
pattern = np.kron(sz, sx)
G = glide(0.7, W1)
assert np.allclose(G @ pattern, pattern @ G)
weak_neck = brentq(lambda x: neck_function(x, m_weak * pattern), 0, pi,
                   xtol=1e-14)
e = np.linalg.eigvalsh(bloch(weak_neck, chain, W1) + m_weak * pattern)
assert e[2] - e[1] < 1e-11
gap_T_broken = min_gap(2, chain, W1, m_strong * pattern, top=2 * pi)
assert gap_T_broken > 0.01

# ---- add site inversion: b = 0 and v = 0 ----
centro = {1: su2(alpha1, [beta1[0], beta1[1], 0.0]),
          2: su2(alpha2, [0.0, 0.0, 0.0])}


def inversion_error(hops, kappa=0.7):
    P = np.kron(np.diag([1, np.exp(-1j * kappa)]), s0)
    return np.max(np.abs(bloch(-kappa, hops, W1) @ P
                         - P @ bloch(kappa, hops, W1)))


assert inversion_error(centro) < 1e-12
only_b = {1: chain[1], 2: centro[2]}
only_v = {1: centro[1], 2: chain[2]}
assert inversion_error(only_b) > 0.01 and inversion_error(only_v) > 0.01
no_soc = {1: alpha1 * s0, 2: alpha2 * s0}
for hops in (centro, no_soc):
    H = bloch(0.7, hops, W1)
    e = np.linalg.eigvalsh(H)
    assert np.allclose(e[0::2], e[1::2], atol=1e-12) and e[2] - e[1] > 0.1
    assert np.allclose(doublet_traces(0.7, H, W1), 0, atol=1e-7)
    assert np.ptp(np.linalg.eigvalsh(bloch(pi, hops, W1))) < 1e-12
fourfold = np.linalg.eigvalsh(bloch(pi, centro, W1))[0]

# ---- printed numbers ----
print(f"lattice period a = {a_nm:.2f} nm")
print(f"alpha_1 = {alpha1:.2f} eV, alpha_2 = {alpha2:.2f} eV")
print("beta_1 (x,y,z) =", " ".join(f"{x:.2f}" for x in beta1), "eV")
print("beta_2 (x,y,z) =", " ".join(f"{x:.2f}" for x in beta2), "eV")
print("w (x,y,z) =", " ".join(f"{x:.2f}" for x in w), "eV")
print(f"|w| = {np.linalg.norm(w):.4f} eV, b = {b:.2f} eV")
for name, kappa in (("0", 0.0), ("pi/2", pi / 2), ("neck", neck), ("pi", pi)):
    s = chain_levels(kappa)
    for eta in (1, -1):
        print(f"kappa = {name}, eta = {eta:+d}: lower {s[eta][0]:.4f} eV, "
              f"upper {s[eta][1]:.4f} eV")
s = chain_levels(pi)
print(f"splitting of the two Kramers levels at pi/a = "
      f"{s[-1][0] - s[1][0]:.4f} eV")
print(f"neck: kappa = {neck:.4f} rad, kappa/pi = {neck / pi:.4f}")
print(f"neck: k = {neck / a_nm:.4f} nm^-1")
print(f"zone end: pi/a = {pi / a_nm:.4f} nm^-1")
print(f"neck energy = {neck_bands[1]:.4f} eV")
print(f"R_+ at neck = {radius(neck, 1):.4f} eV")
print(f"R_- at neck = {radius(neck, -1):.4f} eV")
print(f"both sides of neck condition = {lhs:.4f} eV, {rhs:.4f} eV")
print(f"number of necks between 0 and pi/a = {n_necks}")
print(f"largest closed-form error = {worst_formula:.1e} eV")
print(f"staggered potential = +/-{delta:.2f} eV")
print(f"  smallest gap above two bands = {gap_glide_broken:.4f} eV")
print(f"weak exchange field = {m_weak:.2f} eV")
print(f"  neck survives at kappa/pi = {weak_neck / pi:.4f}")
print(f"strong exchange field = {m_strong:.2f} eV")
print(f"  smallest gap above two bands = {gap_T_broken:.4f} eV")
print(f"with inversion: fourfold level at pi/a = {fourfold:.4f} eV")
print(f"random eight-band models = {n_models}")
print(f"  forced contacts found at fillings 2 and 6 = {n_contacts}")
print(f"  largest residual gap at a contact = {worst_contact:.1e} eV")
print(f"eight-band model, smallest gap above four bands = {gap4:.3f} eV")
print(f"spinless model, smallest gap above two bands = {gap_spinless:.3f} eV")
print("all tests passed")
```

Printed output:

```
lattice period a = 0.50 nm
alpha_1 = 0.40 eV, alpha_2 = 0.05 eV
beta_1 (x,y,z) = 0.10 0.00 0.15 eV
beta_2 (x,y,z) = 0.03 0.02 0.05 eV
w (x,y,z) = 0.00 -0.10 0.40 eV
|w| = 0.4123 eV, b = 0.15 eV
kappa = 0, eta = +1: lower -0.7246 eV, upper 0.9246 eV
kappa = 0, eta = -1: lower -0.7246 eV, upper 0.9246 eV
kappa = pi/2, eta = +1: lower -0.7155 eV, upper 0.2912 eV
kappa = pi/2, eta = -1: lower -0.4639 eV, upper 0.8882 eV
kappa = neck, eta = +1: lower -0.5885 eV, upper -0.1316 eV
kappa = neck, eta = -1: lower -0.1316 eV, upper 0.5418 eV
kappa = pi, eta = +1: lower -0.4000 eV, upper -0.4000 eV
kappa = pi, eta = -1: lower 0.2000 eV, upper 0.2000 eV
splitting of the two Kramers levels at pi/a = 0.6000 eV
neck: kappa = 2.4566 rad, kappa/pi = 0.7820
neck: k = 4.9132 nm^-1
zone end: pi/a = 6.2832 nm^-1
neck energy = -0.1316 eV
R_+ at neck = 0.3401 eV
R_- at neck = 0.5013 eV
both sides of neck condition = 0.2826 eV, 0.2826 eV
number of necks between 0 and pi/a = 1
largest closed-form error = 6.7e-16 eV
staggered potential = +/-0.05 eV
  smallest gap above two bands = 0.0979 eV
weak exchange field = 0.10 eV
  neck survives at kappa/pi = 0.8050
strong exchange field = 0.50 eV
  smallest gap above two bands = 0.3919 eV
with inversion: fourfold level at pi/a = -0.1000 eV
random eight-band models = 30
  forced contacts found at fillings 2 and 6 = 60
  largest residual gap at a contact = 8.5e-14 eV
eight-band model, smallest gap above four bands = 9.926 eV
spinless model, smallest gap above two bands = 10.399 eV
all tests passed
```
